# Spin-dependent recombination current of an exchange-free electron–hole pair

## A one per cent effect from unpolarized spins

At 300 K and 9.5 GHz the thermal polarization of an electron spin is $7.6\times10^{-4}$, and its square is $5.8\times10^{-7}$. Yet in the example worked out below, a resonant microwave field raises the recombination yield of a pair of such spins by 1.25%. The two Larmor frequencies there differ by 89 rad/µs. With equal frequencies and the same microwave field, the change is zero. Two things need explaining: why polarization is not needed, and why a frequency difference is.

The pair consists of a paramagnetic interface defect, spin $a$, and an electron trapped beside it, spin $b$. The defect orbital holds one electron and can accept a second, so it plays the part of the hole. Two electrons fit into one orbital only as a singlet. Hence a pair recombines at rate $k$ from the singlet and not from the triplets. It can also break up, by release of the trapped electron, at a spin-independent rate $d$. Exchange and dipolar coupling are set to zero until their effect is examined near the end.

## The simplest case: four states and no relaxation

Without coupling, and with sufficiently different Larmor frequencies, the stationary states are $\uparrow\uparrow$, $\downarrow\downarrow$, $\uparrow\downarrow$ and $\downarrow\uparrow$. With

$$|S\rangle=\frac{\uparrow\downarrow-\downarrow\uparrow}{\sqrt2},\qquad |T_0\rangle=\frac{\uparrow\downarrow+\downarrow\uparrow}{\sqrt2},$$

each antiparallel state has singlet weight $1/2$ and recombines at $k/2$. The parallel states do not recombine. Write $q=k/4$. Pairs are born with random spins, so half are antiparallel, and the fraction that recombines is

$$Y_0=\frac12\,\frac{k/2}{d+k/2}=\frac{q}{d+2q}.$$

Now let resonance flip spin $a$ rapidly, leaving $b$ alone. Every pair then spends half its time antiparallel and recombines at the mean rate $k/4=q$, so $Y_\infty=q/(d+q)$. The relative gain is

$$\frac{Y_\infty}{Y_0}-1=\frac{d+2q}{d+q}-1=\frac{q}{d+q}<1 .$$

No polarization enters. Recombination itself removes antiparallel pairs and leaves an excess of parallel ones, and resonance feeds that excess back.

## What the microwave field can and cannot mix

In a frame rotating at the microwave frequency, dropping the counter-rotating field, the Hamiltonian is

$$\frac H\hbar=\delta S_{az}+(\delta+\Delta)S_{bz}+\omega_1(S_{ax}+S_{bx}).$$

Here $\delta$ is the detuning of the defect, $\Delta=\omega_b-\omega_a$ the Larmor mismatch, and $\omega_1$ the rotating-field amplitude in angular frequency. The two $z$ terms can be regrouped as

$$\left(\delta+\tfrac\Delta2\right)(S_{az}+S_{bz})-\tfrac\Delta2(S_{az}-S_{bz}).$$

Any component of the total spin gives zero on $|S\rangle$. The microwave term therefore has no singlet–triplet matrix element. The difference operator does have one: it gives $+1$ on $\uparrow\downarrow$ and $-1$ on $\downarrow\uparrow$, so $(S_{az}-S_{bz})|S\rangle=|T_0\rangle$.

Resonant triplet–singlet mixing is thus a joint action. The microwave field takes parallel pairs to antiparallel ones, and the mismatch makes those half singlet.

The limit $\Delta=0$ tests this reading. $H$ then contains the total spin alone. Random birth, singlet recombination and isotropic relaxation single out no direction, so the undriven density matrix is a combination of the identity and the singlet projector. Both commute with $H$, and the drive changes nothing.

## The density matrix with relaxation

To include relaxation and finite mismatch, let $\rho$ be normalized to the number of pairs, $n=\mathrm{Tr}\,\rho$, with $F$ pairs formed per unit time:

$$\dot\rho=\frac F4-\frac i\hbar[H,\rho]-\frac k2\{P_S,\rho\}-d\rho+\text{relaxation},\qquad P_S=\frac{1-\boldsymbol\sigma_a\cdot\boldsymbol\sigma_b}{4}.$$

Relaxation replaces each spin by an unpolarized one at rates $w_a$ and $w_b$. Expand

$$\rho=\frac14\Big(n+\sum_i a_i\sigma_{ai}+\sum_i b_i\sigma_{bi}+\sum_{ij}C_{ij}\sigma_{ai}\sigma_{bj}\Big).$$

The recombination term equals $-q\rho+\frac q2\{\boldsymbol\sigma_a\cdot\boldsymbol\sigma_b,\rho\}$. Products of Pauli matrices give, for $i\ne j$,

$$\{\boldsymbol\sigma_a\cdot\boldsymbol\sigma_b,\sigma_{ai}\}=2\sigma_{bi},\qquad \{\boldsymbol\sigma_a\cdot\boldsymbol\sigma_b,\sigma_{ai}\sigma_{bj}\}=2\sigma_{aj}\sigma_{bi},$$
$$\{\boldsymbol\sigma_a\cdot\boldsymbol\sigma_b,\sigma_{ai}\sigma_{bi}\}=2-2\sum_{l\neq i}\sigma_{al}\sigma_{bl}.$$

In the last relation, the term of the scalar product with the same index $i$ gives 1. Each other term gives $(\pm i)^2=-1$ times the product with the third index. Both orderings agree, hence the factor 2. In the relation for $i\neq j$, the terms with index $i$ or $j$ cancel between the two orderings, and the third index survives.

The first relation couples single-spin polarizations to each other alone. $H$ and the relaxation do not couple them to $n$ or $C_{ij}$ either. Having no source, they stay zero. With

$$r=n-\sum_iC_{ii}=4\,\mathrm{Tr}(P_S\rho),$$

the recombination terms become

$$\dot n\to -qr,\qquad \dot C_{ii}\to qr,\qquad \dot C_{ij}\to -q(C_{ij}-C_{ji})\quad(i\ne j).$$

Relaxation and break-up make every $C_{ij}$ decay at $g=d+w_a+w_b$. The total recombination rate is $qr$, so $Y=qr/F$.

**Without microwaves.** Let $u=C_{xx}+C_{yy}$ and $v=C_{xy}-C_{yx}$. Precession of $b$ relative to $a$ gives $\dot u=-\Delta v$ and $\dot v=\Delta u$. In the steady state,

$$0=qr-gC_{zz},\qquad 0=2qr-gu-\Delta v,\qquad 0=\Delta u-(g+2q)v.$$

The third equation gives $v=\Delta u/(g+2q)$, and the second then gives $u=2qr/[g+\Delta^2/(g+2q)]$. The pair balance $F=dn+qr$ gives $n=(F-qr)/d$. Substituting all three into $r=n-C_{zz}-u$ and collecting $r$,

$$r\left[1+\frac qd+\frac qg+\frac{2q}{g+\Delta^2/(g+2q)}\right]=\frac Fd,$$

$$\boxed{Y_{\rm dark}=\frac{q}{d+q+qd\left[\dfrac1g+\dfrac{2}{g+\Delta^2/(g+2q)}\right]}}$$

The square bracket measures how long the spins remember that singlets have been removed. A large mismatch erases the transverse part of this memory.

Two limits without relaxation, $g=d$, check the result. For $\Delta\to\infty$ it returns $q/(d+2q)$, as in the four-state case. For $\Delta=0$ it gives $q/(d+4q)=\frac14k/(d+k)$: the quarter of pairs born as singlets competes with break-up, and the triplets are lost. The formula was also tested against the full sixteen-component steady state for three sets of rates and mismatches of 0, 0.7, 5 and 80 rad/µs. The relative difference was below $10^{-9}$.

## Driving the defect alone

Take $|\Delta|$ much larger than $\omega_1$, $|\delta|$ and all the rates. Correlations containing $\sigma_{bx}$ or $\sigma_{by}$ rotate rapidly and average out. Left are $X=C_{xz}$, $V=C_{yz}$ and $Z=C_{zz}$. Spin $a$ precesses about $(\omega_1,0,\delta)$, so

$$0=-cX-\delta V,\qquad 0=-cV+\delta X-\omega_1Z,\qquad 0=qr-gZ+\omega_1V.$$

Here $c=g+q$. The extra $q$ is the decay of $C_{xz}$ and $C_{yz}$ by recombination, whose partners $C_{zx}$ and $C_{zy}$ have averaged out. The first equation gives $X=-\delta V/c$, and then

$$V=-\frac{\omega_1cZ}{c^2+\delta^2},\qquad \omega_1V=-WZ,\qquad W=\frac{\omega_1^2c}{c^2+\delta^2}.$$

Thus $W$ is the rate at which resonance erases the longitudinal correlation. From $Z=qr/(g+W)$, $r=n-Z$ and the pair balance,

$$\boxed{Y=\frac{q}{d+q+qd/(g+W)}}$$

For the relative change from $W=0$, subtract the denominators:

$$\left(d+q+\frac{qd}{g}\right)-\left(d+q+\frac{qd}{g+W}\right)=\frac{qdW}{g(g+W)}.$$

The driven denominator is $[(d+q)(g+W)+qd]/(g+W)$. Dividing,

$$\boxed{\frac{\Delta Y}{Y_0}=S\frac{W}{W+B}},\qquad S=\frac{qd}{g(d+q)},\qquad B=g+\frac{qd}{d+q}.$$

Inserting $W(\delta)$ gives a Lorentzian of half width $c\sqrt{1+\omega_1^2/(cB)}$.

When the drive is strong enough for $W\gg B$, but $\omega_1$ is still well below $|\Delta|$, the change tends to $S$. Without relaxation $S=q/(d+q)$, the four-state answer. With relaxation, $S$ vanishes as $d\to0$, because every pair eventually recombines whatever its initial spin. It also vanishes for $d\to\infty$, when pairs break up first. At fixed $q$ and $\Gamma=w_a+w_b$, writing $S=q/(d+q+\Gamma+q\Gamma/d)$ shows that the largest value occurs at $d=\sqrt{q\Gamma}$.

## Numbers for one pair

Take $k=1$, $d=1$ and $w_a=w_b=2$, all in 1/µs. Then $q=0.25$, $g=5$ and $c=5.25$. A rotating field of 0.020 mT gives $\omega_1=3.52$ rad/µs, and on resonance

$$W=\frac{3.523^2}{5.25}=2.36,\qquad B=5+\frac{0.25}{1.25}=5.20,\qquad S=\frac{0.25}{5\times1.25}=4.0\%.$$

The peak change is $4.0\%\times2.36/7.56=1.25\%$, with a half width of 6.3 rad/µs, or 0.036 mT. Since $\sqrt{q\Gamma}=1$, the chosen $d$ is the one that maximizes $S$. At the drive used here the signal itself is largest at a somewhat smaller $d$, 0.59 1/µs, where it reaches 1.34%. The example is thus close to the most favourable $d$.

The $g$ factors 2.003 and 2.000 put the defect resonance at 338.9 mT and give $\Delta=-89.4$ rad/µs. The full density matrix then yields 1.248% at zero detuning, but the line is lopsided: 0.54% at minus one half width and 0.72% at plus one, where the Lorentzian gives 0.63%. The cause is the drive on the partner, which tilts its axis by $\epsilon\simeq\omega_1/\Delta$ towards $x$. The main effect is to add a source $q\epsilon n$ to $X$ and to replace $r$ by $n-Z-\epsilon X$. Two further terms of first order in $1/\Delta$, a source $q\epsilon X$ for $Z$ and a shift of $\delta$ by $q^2/\Delta$, are dropped. They make up about 2% of the asymmetry here, where $q\ll g$, but they are not small when $q$ is comparable with $g$. Solving for $V$ again,

$$V=\frac{\delta q\epsilon n-\omega_1cZ}{c^2+\delta^2},$$

so $Z$ gains a term proportional to $\epsilon\delta$. The term $\epsilon X$, with $X=-\delta V/c$, is also proportional to $\epsilon\delta$. Both lower $r$ when $\epsilon\delta>0$, which for negative $\Delta$ is the side $\delta<0$, as found.

Reducing $|\Delta|$ with the drive fixed at the defect frequency gives 1.23% at 30 rad/µs, 0.79% at 10 and $-0.21\%$ at 2. The negative value lies outside the selective-drive formula. At 2 rad/µs the mismatch is well below the linewidth, so the field acts on both spins. At this mismatch the change is negative for a weak drive too, for example $-0.017\%$ at $\omega_1=1$ rad/µs. A drive much stronger than the mismatch averages the mismatch away, and the yield tends to its lower $\Delta=0$ value, here a change of $-0.91\%$.

The neglected counter-rotating field was tested by solving the laboratory-frame problem for Larmor frequencies of 400 and 600 rad/µs and $\omega_1=3.5$ rad/µs. The signal, 1.24%, agreed with the rotating-frame one to within 2% of its value.

## From yield to current

After recombination the defect holds two electrons and has no spin. It must capture a hole, at rate $F_h$, before it can capture another electron beside it, at rate $F_e$. Hole capture by a defect that holds only one electron is neglected. It would open a recombination path without spin selection and so dilute the signal. Let $E$, $P$ and $n$ be the probabilities that a defect is spinless, paramagnetic without a partner, or in a pair. Pair formation is now $F=F_eP$, and the steady state gives

$$E=\frac{F_ePY}{F_h},\qquad n=\frac{F_eP(1-Y)}{d},\qquad E+P+n=1.$$

Solving for $P$, the recombination rate per defect $R=F_ePY$ and the current of $N$ defects are

$$R=\frac{F_eY}{1+F_eY/F_h+F_e(1-Y)/d},\qquad I=eNR,$$

since each cycle consumes one electron and one hole. For slow electron capture, $I\propto Y$ and the current shows the full relative signal. If hole capture is the bottleneck, $R\to F_h$ and the spin signal disappears.

Consider a forward-biased silicon-carbide MOS transistor with $10^{11}$ defects per cm² on $10^{-4}$ cm², so $N=10^7$. Carrier densities of $10^{12}$ cm⁻³, a speed of $10^7$ cm/s and cross sections of $10^{-15}$ and $10^{-14}$ cm² give $F_e=0.01$ and $F_h=0.1$ 1/µs. With $Y_0=0.1923$,

$$R=\frac{0.01\times0.1923}{1+0.0192+0.0081}=1.87\times10^{-3}\ \mu\mathrm s^{-1},$$

and $I=3.0$ nA. On resonance it rises by 37 pA, or 1.23%, if all defects see the same field. This relies on the neglect of hole capture by one-electron defects. If unpaired defects captured holes at 0.01 1/µs, and the emptied defects then captured electrons at the same rate, the relative change would be only 0.19%.

The wide gap enters through the bias that supplies both carriers. With a gap of about 3.3 eV the intrinsic density $n_i$ is below $10^{-8}$ cm⁻³. A bias $U$ raises the product of the electron and hole densities to $n_i^2e^{eU/k_BT}$, so densities of $10^{12}$ cm⁻³ for both need $U=(2k_BT/e)\ln(10^{12}\,\mathrm{cm^{-3}}/n_i)\approx2.4$ V.

## Beside a real interface

The capture data, defect density and gap are rough values for silicon carbide. The pair rates are round assumptions, and the $g$ difference of 0.003 is generous for two spins that are both nearly free.

Real devices break the assumption of one local field, because nuclear spins shift each defect differently. A static Gaussian spread of 0.2 mT on the defect spin alone, several times the half width, leaves few defects on resonance at once. The mean signal falls from 1.25% to 0.25%, and the current change to 7.2 pA. Beside 20 nA of other device current this is 0.03% of the total. It is still 84 times the shot noise of 0.086 pA in 1 Hz. At the same noise, $1.2\times10^5$ defects would give a ratio of one. Amplifier noise, low-frequency noise and field-modulation losses are left out, so a real instrument needs more.

The spread is itself a Larmor mismatch, so a $g$ difference is not required. With equal $g$ factors the full model gives a mean signal at the line centre of 0.95% for the spread on the defect alone, where the unbroadened partner is on resonance in every pair. With independent spreads of 0.2 mT on both spins it gives 0.38% for equal $g$ factors and 0.26% for the $g$ difference of 0.003.

The other neglected effects, each applied to the 1.25% peak without field spread, are as follows.

- Letting the spins relax towards their thermal polarization instead of zero, with pairs still born unpolarized, changes the peak by about $2\times10^{-5}$ percentage points.
- Dipolar coupling at 5 nm, with the pair axis along the field, is 2.6 rad/µs and lowers the signal at the old line centre to 0.98%.
- Exchange $J\,\mathbf S_a\cdot\mathbf S_b$ of 20 rad/µs leaves 0.27% at the old centre, but a field scan still finds 0.96%. For $J$ well below the mismatch, exchange acts mainly as $JS_{az}S_{bz}$, which shifts the defect frequency by $\pm J/2$ according to the direction of spin $b$. The line splits in two, and the old centre lies between the parts. They are unequal, because exchange also gives the two antiparallel states different singlet weights, 0.61 and 0.39 at 20 rad/µs. The scan value is the height of the stronger part. The partner's own line, which the scan also crosses, splits in the same way and has a part of nearly the same height. At 100 rad/µs the scan finds 0.78%. At 2000 rad/µs, far above the mismatch, the stationary states are nearly pure singlet and triplets, and a scan of the detuning from −150 to 240 rad/µs finds no signal. Two very weak singlet–triplet lines, about 0.004% each, remain at detunings near $-J$ and $+J$, outside that range.
- Release from a trap of depth $E_t$ follows $d=\nu e^{-E_t/k_BT}$. The prefactor $\nu$ is the electron cross section times the speed times the effective density of states, here $1.7\times10^5$ 1/µs. Then $d=1$ 1/µs at 300 K means $E_t=0.31$ eV, and at 450 K $d$ rises to 55 1/µs. With $k$, the relaxation and $\nu$ held fixed, the selective-drive formula gives a peak of 0.0015%. Since $g$ is then about 59 1/µs, no longer small beside the mismatch of 89 rad/µs, only the order of magnitude can be trusted.

The model does not predict $J$. The wavefunction overlap that allows recombination also allows exchange, so its smallness has to be checked for each defect. Temperature is another severe limit: for a trap this shallow and the other rates held fixed, detection that is comfortable at 300 K would be lost at 450 K. The remaining values are in the numerical output.

## Numbers as computed

```
singlet rate k = 1.00, break-up d = 1.00 1/us
relaxation wa = 2.00, wb = 2.00 1/us
temperature = 300 K, microwave = 9.50 GHz
g defect = 2.0030, g electron = 2.0000
resonance field = 338.87 mT
rotating field = 0.020 mT, w1 = 3.523 rad/us
Larmor mismatch = -89.40 rad/us
q = 0.250, g = 5.000, c = 5.250 1/us
W on resonance = 2.364, B = 5.200 1/us
dark yield = 0.19231, resonant yield = 0.19471
saturated signal S = 4.000 %
peak signal, formula = 1.2501 %
peak signal, full model = 1.2482 %
half width = 6.332 rad/us = 0.0359 mT
full model at -/+ half width = 0.5444, 0.7225 %
lab-frame test signal = 1.2378 %
peak signal against mismatch (full model):
  0.0 rad/us: -0.0000 %
  2.0 rad/us: -0.2123 %
  10.0 rad/us: 0.7863 %
  30.0 rad/us: 1.2260 %
  89.4 rad/us: 1.2482 %
rough gap = 3.26 eV, Nc = 1.7e+19, Nv = 2.5e+19 cm^-3
n = p = 1.0e+12 cm^-3, ni = 8.54e-09 cm^-3
junction bias needed = 2.389 V
cross sections e, h = 1e-15, 1e-14 cm^2
carrier speed = 1e+07 cm/s
capture rates Fe = 0.0100, Fh = 0.1000 1/us
defects = 1.0e+11 cm^-2 on 1.0e-04 cm^2: 1.0e+07
dark recombination current = 2.9992 nA
peak change, no hyperfine spread = 36.854 pA
hyperfine spread (std. dev.) = 0.20 mT
averaged signal, formula = 0.2454 %
averaged signal, full model = 0.2500 %
averaged current change = 7.235 pA
other device current = 20.0 nA
change / total current = 0.0315 %
shot noise in 1 Hz = 0.0858 pA
signal / shot noise = 84.3
defects for ratio 1 at same noise = 1.19e+05
thermal polarization = 7.599e-04, squared = 5.77e-07
its change of the peak signal = 1.60e-05 %
dipolar coupling at 5 nm = 2.614 rad/us
peak signal with it = 0.9791 %
exchange: signal at old centre, best signal in field scan:
  5 rad/us: 1.0081 %, 1.0113 %
  20 rad/us: 0.2654 %, 0.9574 %
  100 rad/us: 0.0094 %, 0.7752 %
  2000 rad/us: 0.0000 %, 0.0000 %
electron trap depth = 0.311 eV
break-up rate at 450 K = 55.40 1/us
peak signal at 450 K = 0.00146 %
```
